# Electron Counting for a Gallium Adatom on GaN(0001)-2×2: verification in Python

```python
# Result under test: on the Ga-terminated GaN(0001) surface, one Ga adatom per
# 2x2 cell gives a gap at neutral filling, with three filled adatom-surface
# bonds and with BOTH the Ga rest-atom orbital and the adatom orbital empty.
# On the opposite, N-terminated face the N rest-atom orbital is filled instead.
# Method: sp3 tight-binding slabs, round model parameters, energies in eV,
# lengths in angstrom. "Rest atom": surface atom not bonded to the adatom.
# "H": pseudo-hydrogen with fractional charge, saturating the lower face.
import numpy as np

BOND = 1.95                       # Ga-N bond length
A_LAT = BOND * np.sqrt(8 / 3)     # 1x1 surface lattice constant
GA_GA = 2.50                      # adatom to surface Ga distance
GA_N_AD = 2.10                    # adatom to surface N distance
LEVEL = {"Ga": (-12.0, -6.0), "N": (-26.0, -14.0)}   # s and p levels
# couplings: ss-sigma, sp-sigma, pp-sigma, pp-pi
V_GAN = np.array([-2.6, 2.8, 4.4, -1.2])   # at distance BOND
V_GAGA = np.array([-1.6, 1.8, 2.8, -0.8])  # at distance GA_GA
V_H = np.array([-4.0, 5.0, 0.0, 0.0])
VALENCE = {"Ga": 3.0, "N": 5.0}
BILAYERS = 4
H_DIST = 1.5

a1 = A_LAT * np.array([1.0, 0.0, 0.0])
a2 = A_LAT * np.array([0.5, np.sqrt(3) / 2, 0.0])
SITE_A = np.zeros(3)
SITE_B = (a1 + a2) / 3
SITE_C = 2 * (a1 + a2) / 3
UP = np.array([0.0, 0.0, 1.0])


def build_slab(top, adatom_site=None):
    """Atoms of a 2x2 wurtzite slab whose outermost layer is species top."""
    low = "N" if top == "Ga" else "Ga"
    species, places = [], []
    shifts = [i * a1 + j * a2 for i in range(2) for j in range(2)]
    for layer in range(BILAYERS):
        first, second = (SITE_A, SITE_B) if layer % 2 == 0 else (SITE_B, SITE_A)
        z = -layer * 4 * BOND / 3
        for name, site, height in ((top, first, z), (low, second, z - BOND / 3)):
            for s in shifts:
                species.append(name)
                places.append(s + site + height * UP)
    for s in shifts:
        species.append("H")
        places.append(s + second + (z - BOND / 3 - H_DIST) * UP)
    if adatom_site is not None:
        reach = GA_GA if top == "Ga" else GA_N_AD
        height = np.sqrt(reach**2 - A_LAT**2 / 3)
        site = SITE_B if adatom_site == "T4" else SITE_C
        species.append("Ga")
        places.append(site + height * UP)
    return species, np.array(places)


def pair_coupling(x, y, dist):
    """Coupling constants of two species, or None if they do not interact."""
    pair = {x, y}
    if "H" in pair:
        return V_H if len(pair) == 2 and dist < H_DIST + 0.1 else None
    if pair == {"Ga", "N"} and dist < 2.4:
        return V_GAN * (BOND / dist) ** 2
    if pair == {"Ga"} and dist < 2.6:
        return V_GAGA * (GA_GA / dist) ** 2
    return None


def solve(top, adatom_site=None, mesh=6):
    species, places = build_slab(top, adatom_site)
    size = [1 if s == "H" else 4 for s in species]
    start = np.concatenate(([0], np.cumsum(size)))
    # the pseudo-hydrogen level imitates the p level of the missing neighbour
    h_level = LEVEL[top][1]
    onsite = []
    for s in species:
        onsite += [h_level] if s == "H" else [LEVEL[s][0]] + 3 * [LEVEL[s][1]]
    links = []
    near_adatom = set()
    for i, x in enumerate(species):
        for j, y in enumerate(species):
            for m in (-1, 0, 1):
                for n in (-1, 0, 1):
                    vec = places[j] + 2 * m * a1 + 2 * n * a2 - places[i]
                    dist = np.linalg.norm(vec)
                    if dist < 1e-6:
                        continue
                    v = pair_coupling(x, y, dist)
                    if v is None:
                        continue
                    u = vec / dist
                    block = np.zeros((4, 4))
                    block[0, 0] = v[0]
                    block[0, 1:] = u * v[1]
                    block[1:, 0] = -u * v[1]
                    block[1:, 1:] = np.outer(u, u) * (v[2] - v[3]) + v[3] * np.eye(3)
                    links.append((i, j, vec, block[:size[i], :size[j]]))
                    if adatom_site and i == len(species) - 1 and j < 4:
                        near_adatom.add(j)
    b1, b2 = 2 * np.pi * np.linalg.inv(np.array([2 * a1[:2], 2 * a2[:2]])).T
    energies, vectors = [], []
    for p in range(mesh):
        for q in range(mesh):
            k = np.append((p * b1 + q * b2) / mesh, 0.0)
            ham = np.diag(np.array(onsite, dtype=complex))
            for i, j, vec, block in links:
                ham[start[i]:start[i + 1], start[j]:start[j + 1]] += (
                    block * np.exp(1j * k @ vec))
            assert np.allclose(ham, ham.conj().T, atol=1e-10)
            e, c = np.linalg.eigh(ham)
            energies.append(e)
            vectors.append(c)
    h_charge = 2 - VALENCE["N" if top == "Ga" else "Ga"] / 4
    electrons = sum(h_charge if s == "H" else VALENCE[s] for s in species)
    return {"E": np.array(energies), "C": np.array(vectors), "start": start,
            "electrons": electrons, "bonded": sorted(near_adatom),
            "adatom": len(species) - 1}


def atom_weight(res, atoms, first, last):
    """k-averaged weight on atoms, summed over bands first..last-1."""
    total = 0.0
    for a in atoms:
        part = res["C"][:, res["start"][a]:res["start"][a + 1], first:last]
        total += np.sum(np.abs(part) ** 2) / len(res["C"])
    return total


def outward_occupation(res, atom, filled):
    """Electrons in the outward sp3 hybrid of one surface atom."""
    s = res["start"][atom]
    amp = (res["C"][:, s, :filled] + np.sqrt(3) * res["C"][:, s + 3, :filled]) / 2
    return 2 * np.sum(np.abs(amp) ** 2) / len(res["C"])


print(f"Ga-N bond length: {BOND:.2f} angstrom")
print(f"1x1 surface lattice constant: {A_LAT:.3f} angstrom")
print(f"adatom-surface Ga distance: {GA_GA:.2f} angstrom")
print(f"adatom-surface N distance (opposite face): {GA_N_AD:.2f} angstrom")
for name in ("Ga", "N"):
    print(f"{name} model levels s, p: {LEVEL[name][0]:.1f}, {LEVEL[name][1]:.1f} eV")
print("Ga-N couplings ss, sp, pp-sigma, pp-pi:", *V_GAN, "eV")
print("Ga-Ga couplings ss, sp, pp-sigma, pp-pi:", *V_GAGA, "eV")

# Clean faces: count the bands below an energy inside the bulk gap.
MIDGAP = -11.0
print(f"energy used to separate bands of clean slabs: {MIDGAP:.1f} eV")
clean_low = {}
for top in ("Ga", "N"):
    clean = solve(top)
    counts = np.sum(clean["E"] < MIDGAP, axis=1)
    assert counts.min() == counts.max()
    low = int(counts[0])
    clean_low[top] = low
    # N dangling orbitals lie among the low bands, Ga ones above them
    core_bonds = low if top == "Ga" else low - 4
    dangling = clean["electrons"] - 2 * core_bonds
    assert abs(dangling / 4 - VALENCE[top] / 4) < 1e-12
    print(f"clean {top} face: electrons {clean['electrons']:.0f}, "
          f"bands below separator {low} per cell")
    print(f"clean {top} face: electrons in 4 dangling orbitals {dangling:.0f}, "
          f"per orbital {dangling / 4:.2f}")

# Faces with one Ga adatom.
occupation = {}
for top, site in (("Ga", "T4"), ("Ga", "H3"), ("N", "H3")):
    res = solve(top, site)
    assert len(res["bonded"]) == 3
    rest = [a for a in range(4) if a not in res["bonded"]][0]
    filled = int(round(res["electrons"] / 2))
    assert abs(2 * filled - res["electrons"]) < 1e-12
    top_filled = res["E"][:, filled - 1].max()
    low_empty = res["E"][:, filled].min()
    gap = low_empty - top_filled
    assert gap > 0.1, (top, site, gap)
    occ = outward_occupation(res, rest, filled)
    occupation[top, site] = occ
    tag = f"{top} face + Ga at {site}"
    print(f"{tag}: electrons {res['electrons']:.0f}, filled bands {filled} per cell")
    print(f"{tag}: highest filled {top_filled:.2f} eV, lowest empty {low_empty:.2f} eV")
    print(f"{tag}: gap {gap:.2f} eV")
    print(f"{tag}: rest-atom outward hybrid holds {occ:.2f} electrons")
    if top == "Ga":
        assert filled - clean_low["Ga"] == 3
        bond_share = atom_weight(res, res["bonded"] + [res["adatom"]],
                                 filled - 3, filled) / 3
        rest_share = atom_weight(res, [rest], filled, filled + 2)
        ad_share = atom_weight(res, [res["adatom"]], filled, filled + 2)
        # an even spread over the slab would give about 0.06 per atom
        assert bond_share > 0.5, bond_share
        assert rest_share > 0.35 and ad_share > 0.35, (rest_share, ad_share)
        print(f"{tag}: share of 3 top filled bands on adatom and its "
              f"3 neighbours {bond_share:.2f}")
        print(f"{tag}: weight in 2 lowest empty bands (sum 2): "
              f"rest atom {rest_share:.2f}, adatom {ad_share:.2f}")

assert occupation["Ga", "T4"] < 0.6 and occupation["Ga", "H3"] < 0.6
assert occupation["N", "H3"] > 1.4
print("checks complete")
```

Output:

```
Ga-N bond length: 1.95 angstrom
1x1 surface lattice constant: 3.184 angstrom
adatom-surface Ga distance: 2.50 angstrom
adatom-surface N distance (opposite face): 2.10 angstrom
Ga model levels s, p: -12.0, -6.0 eV
N model levels s, p: -26.0, -14.0 eV
Ga-N couplings ss, sp, pp-sigma, pp-pi: -2.6 2.8 4.4 -1.2 eV
Ga-Ga couplings ss, sp, pp-sigma, pp-pi: -1.6 1.8 2.8 -0.8 eV
energy used to separate bands of clean slabs: -11.0 eV
clean Ga face: electrons 131, bands below separator 64 per cell
clean Ga face: electrons in 4 dangling orbitals 3, per orbital 0.75
clean N face: electrons 133, bands below separator 68 per cell
clean N face: electrons in 4 dangling orbitals 5, per orbital 1.25
Ga face + Ga at T4: electrons 134, filled bands 67 per cell
Ga face + Ga at T4: highest filled -9.69 eV, lowest empty -8.66 eV
Ga face + Ga at T4: gap 1.03 eV
Ga face + Ga at T4: rest-atom outward hybrid holds 0.11 electrons
Ga face + Ga at T4: share of 3 top filled bands on adatom and its 3 neighbours 0.82
Ga face + Ga at T4: weight in 2 lowest empty bands (sum 2): rest atom 0.77, adatom 0.44
Ga face + Ga at H3: electrons 134, filled bands 67 per cell
Ga face + Ga at H3: highest filled -9.98 eV, lowest empty -8.65 eV
Ga face + Ga at H3: gap 1.33 eV
Ga face + Ga at H3: rest-atom outward hybrid holds 0.10 electrons
Ga face + Ga at H3: share of 3 top filled bands on adatom and its 3 neighbours 0.83
Ga face + Ga at H3: weight in 2 lowest empty bands (sum 2): rest atom 0.77, adatom 0.70
N face + Ga at H3: electrons 136, filled bands 68 per cell
N face + Ga at H3: highest filled -14.39 eV, lowest empty -9.82 eV
N face + Ga at H3: gap 4.57 eV
N face + Ga at H3: rest-atom outward hybrid holds 1.94 electrons
checks complete
```
